# Why a scissors-corrected band gap requires rescaled velocity matrix elements

**Question.** A band calculation gives a gap that is too small. A scissors correction raises all empty bands by a constant $\Delta$ and leaves every orbital as it was. The velocity matrix elements were computed from those same orbitals. Why can they not be kept when the absorption is recalculated, and how wrong is the spectrum if they are?

**Answer.** Velocity is not a property of the orbitals alone. It is the rate of change of position, and the Hamiltonian sets that rate. The position operator stays the same when the Hamiltonian is corrected, but its rate of change does not, unless the added term commutes with position. The scissors term does not commute with it.

## The mechanism

Atomic units are used in the algebra. The electron has charge $-1$, and the light field $F(t)$ points along $x$. The electrons are independent, the crystal is a clean insulator, and the light is uniform over a cell, so transitions are vertical in $k$.

Let $H$ be the uncorrected one-electron Hamiltonian, and let $Q$ project on its empty states. The corrected Hamiltonian is
$$H'=H+\Delta\,Q .$$
A filled state $v$ has $Q|v\rangle=0$ and keeps its energy; an empty state $c$ has $Q|c\rangle=|c\rangle$ and moves up by $\Delta$. Each transition energy $E=E_c-E_v$ becomes $E'=E+\Delta$.

In a finite system the consequence takes one line. The Heisenberg equation gives $v'=i[H',x]$, and both states are eigenstates of $H'$, so
$$\langle c|v'|v\rangle=i\langle c|H'x-xH'|v\rangle=iE'\,x_{cv}.$$
Before the correction the same line gave $iE\,x_{cv}$. The orbitals fix $x_{cv}$, so the velocity element must grow by $E'/E$. In the time domain, a superposition of $v$ and $c$ has a dipole that oscillates with amplitude set by $x_{cv}$. If the frequency rises at fixed amplitude, the velocity rises in proportion.

The projector is responsible because it is nonlocal: its kernel $Q(x,x')$ connects different points, so $[Q,x]\neq0$. Had the gap been widened by a local potential $U(x)$, then $[U,x]=0$ and the velocity operator would be unchanged. In that case, however, the orbitals would change. A wider gap does not by itself call for rescaling; a wider gap with frozen orbitals does.

## The same result in a crystal

In an infinite crystal $x$ is unbounded, and its elements between Bloch states need care. We therefore work with the cell-periodic parts $u_{nk}$, eigenstates of $H_k=e^{-ikx}He^{ikx}$. Differentiation gives
$$\partial_kH_k=e^{-ikx}\,i(Hx-xH)\,e^{ikx},$$
which is the velocity operator in this representation. It also holds when $H$ contains a nonlocal pseudopotential; then $v$ differs from the momentum $p$, and $v$ is the quantity to start from.

The interband position element is $\xi_{cv}=i\langle u_c|\partial_ku_v\rangle$. To relate it to the velocity, differentiate $H_k|u_v\rangle=E_v|u_v\rangle$ and project on $\langle u_c|$. The term with $\partial_kE_v$ drops out by orthogonality:
$$v_{cv}+E_c\langle u_c|\partial_ku_v\rangle=E_v\langle u_c|\partial_ku_v\rangle .$$
Hence $v_{cv}=-E\langle u_c|\partial_ku_v\rangle=iE\,\xi_{cv}$.

With the scissors term, $H'_k=H_k+\Delta Q_k$ and
$$v'_k=\partial_kH_k+\Delta\,\partial_kQ_k .$$
The projector depends on $k$ because the orbitals do. Differentiating $Q_k|u_v\rangle=0$ gives $(\partial_kQ_k)|u_v\rangle=-Q_k|\partial_ku_v\rangle$, so $\langle u_c|\partial_kQ_k|u_v\rangle=-\langle u_c|\partial_ku_v\rangle=i\xi_{cv}$. Therefore
$$v'_{cv}=iE\xi_{cv}+i\Delta\xi_{cv}=iE'\xi_{cv}=\frac{E+\Delta}{E}\,v_{cv}.$$

Elements between two empty states do not change. From $Q^2=Q$ we have $(\partial Q)Q+Q(\partial Q)=\partial Q$. Multiplying by $Q$ on both sides gives $2Q(\partial Q)Q=Q(\partial Q)Q$, so this block vanishes. Multiplying instead by $1-Q$ on both sides makes the left side zero, so the filled block vanishes too. This fits the band picture: a constant shift does not alter the slope of any band.

If the shift depends on $k$, then $\partial_k(\Delta Q)$ has the further term $(\partial_k\Delta)Q$. It has no filled-empty elements, so the rescaling rule survives with the local $\Delta(k)$, while the empty bands acquire an extra slope $\partial_k\Delta$.

## From the coupling to the absorption

In the length gauge the field adds the energy $+F(t)x$, since the charge is $-1$. To first order, the amplitude for a vertical transition is
$$a=-i\,\xi_{cv}\int F(t)e^{iE't}dt=-i\,\xi_{cv}\tilde F(E').$$

For the velocity gauge write $F=-dA/dt$ and set $\phi=e^{-iAx}\psi$. The time derivative of the phase adds $\dot A\,x$ to the Hamiltonian and cancels $Fx$, because $\dot A+F=0$. What remains is $e^{-iAx}H'e^{iAx}$, which in the Bloch representation is $H'_{k+A}$. The transformation acts on the whole corrected Hamiltonian, including its projector. To first order in $A$,
$$H'_{k+A}=H'_k+A\,v'_k .$$

For a pulse that starts and ends at $A=0$, integration by parts gives $\tilde F(\omega)=i\omega\tilde A(\omega)$. The velocity-gauge amplitude is then
$$a=-i\,v'_{cv}\tilde A(E')=-i\,(iE'\xi_{cv})\frac{\tilde F(E')}{iE'}=-i\,\xi_{cv}\tilde F(E').$$
The two gauges agree, including the phase. The factor $1/E'$ comes from the field, which oscillates at the corrected transition frequency, and a velocity proportional to $E'$ is needed to cancel it. If the old velocity is kept, the amplitude is $-i(E/E')\xi_{cv}\tilde F$. This amounts to shifting the bands but coupling the light through $H_{k+A}+\Delta Q_k$, with the projector left behind at $k$.

For a steady field $F_0\cos\omega t$ the golden rule gives the rate $2\pi|\xi_{cv}F_0/2|^2\delta(\omega-E')$. Take one filled band with two electrons in a cell of volume $V$, and let $\langle\cdots\rangle$ denote the average over the Brillouin zone. The absorbed power density is
$$\omega\,\frac2V\,\frac{\pi F_0^2}{2}\Big\langle\sum_c|\xi_{cv}|^2\delta(\omega-E')\Big\rangle .$$
Macroscopically it is $\omega\varepsilon_2F_0^2/8\pi$. Equating the two,
$$\varepsilon_2(\omega)=\frac{8\pi^2}{V}\Big\langle\sum_c|\xi_{cv}|^2\delta(\omega-E-\Delta)\Big\rangle .$$
This is the uncorrected spectrum moved rigidly by $\Delta$, with its height unchanged.

The velocity form replaces $|\xi_{cv}|^2$ by $|v'_{cv}|^2/E'^2$, which is the same number. With old velocities it becomes $|v_{cv}|^2/E'^2=|\xi_{cv}|^2(E/E')^2$. The delta function sets $E'=\omega$ and $E=\omega-\Delta$ for every contributing transition, so the factor leaves the sum:
$$\frac{\varepsilon_2^{\rm old}(\omega)}{\varepsilon_2(\omega)}=\Big(1-\frac{\Delta}{\omega}\Big)^2 .$$

Band masses, matrix elements and dimensionality have cancelled. Far above the gap the ratio tends to one, as $1-2\Delta/\omega$. At the corrected edge it is $[E_g/(E_g+\Delta)]^2$, where $E_g$ is the smallest uncorrected direct gap (not the fundamental gap, if that is indirect), so for a given $\Delta$ a small starting gap suffers most. If a filled and an empty band touch at some $k$, $Q_k$ need not be smooth there and the factor $E'/E$ is undefined, so this derivation does not apply at that point. An overlap in energy between different $k$ does no harm, provided $Q_k$ selects the same bands at every $k$ and these stay separate from the others.

There are two equivalent remedies: multiply each old velocity by $E'/E$, or divide it by its own uncorrected energy $E$ and use the result as a dipole element.

## Below the gap: the diamagnetic term

The real part of the dielectric function shows a second consequence. To second order, $H'_{k+A}$ contains $\tfrac12A^2\partial_k^2H'_k$. The velocity in the presence of the field is $\partial H'_{k+A}/\partial A=v'_k+A\,\partial_k^2H'_k$. For $A\propto e^{-i\omega t}$ the mean velocity per electron is therefore
$$\bar v=A\left[D'-\Big\langle\sum_c\frac{2E'|v'_{cv}|^2}{E'^2-\omega^2}\Big\rangle\right],\qquad D'=\langle\partial_k^2H'_k\rangle,$$
where $D'$ is taken in the filled state and averaged over the zone. The second term is the first-order response of the orbitals.

With density $n=2/V$ the current is $-n\bar v=-i\omega P$, where $P$ is the polarization, and $F=i\omega A$. So $P/F=-n\bar v/(\omega^2A)$ and
$$\varepsilon=1-\frac{4\pi n}{\omega^2}\,\frac{\bar v}{A}.$$
The dielectric constant of an insulator must stay finite as $\omega\to0$, so the bracket has to vanish there.

That it does follows from second-order perturbation theory in a small change of $k$:
$$\partial_k^2E_v=\langle u_v|\partial_k^2H'_k|u_v\rangle-\sum_c\frac{2|v'_{cv}|^2}{E'} .$$
The left side averages to zero over the zone, because the slope of a band is periodic. Hence
$$D'=\Big\langle\sum_c2E'|\xi_{cv}|^2\Big\rangle .$$
For $\Delta=0$ and a local potential, $\partial_k^2H_k=1$, and the same identity reads $1=\langle\sum_c2E|\xi_{cv}|^2\rangle$. Subtracting the two,
$$D'=1+2\Delta\Big\langle\sum_c|\xi_{cv}|^2\Big\rangle .$$
The diamagnetic term must change together with the velocities. Inserting $D'$ and $v'$ into $\varepsilon$ leaves a factor $\omega^2$ in the bracket, which cancels the prefactor:
$$\varepsilon=1+4\pi n\Big\langle\sum_c\frac{2E'|\xi_{cv}|^2}{E'^2-\omega^2}\Big\rangle .$$
This is the length-gauge result.

With old velocities and the bare value $D=1$, the same separation gives
$$\varepsilon^{\rm old}=1-\frac{\omega_f^2}{\omega^2}+4\pi n\Big\langle\sum_c\frac{2|v_{cv}|^2}{E'(E'^2-\omega^2)}\Big\rangle,\qquad \omega_f^2=4\pi n\Big[1-\Big\langle\sum_c\frac{2|v_{cv}|^2}{E'}\Big\rangle\Big].$$
The bracket in $\omega_f^2$ is positive, since $E'>E$. The insulator responds as if it held free carriers.

One might object that the rescaled oscillator strengths no longer add up to one per electron, as $D'>1$ shows. That is a property of $H'$, whose nonlocal term adds to the double commutator $[x,[H',x]]$. For real electrons with position-dependent forces only the kinetic energy contributes, and the sum is one. A rigid upward shift of the whole spectrum therefore cannot be right at all photon energies. The old velocities do not repair this: their sum falls below one.

## A worked case

Take a layered model crystal with period 5.0 Å, a cosine potential, and one filled band with two electrons per 30 Å$^3$. Motion within the layers is frozen. A Fourier coefficient of 2.058 eV gives a direct gap of 4.00 eV at the zone edge. With $\Delta=1.70$ eV the corrected gap is 5.70 eV, or 218 nm.

Halfway to the zone edge, $E=5.076$ eV and $E'=6.776$ eV. The position element, taken from the overlap of neighbouring Bloch states, is 0.801 Å. The old velocity should be $5.076\times0.801=4.07$ eV Å (as $\hbar v$), and direct evaluation gives 4.066. Rescaling by $6.776/5.076=1.335$ raises it to 5.427 eV Å. Numerical differentiation of the scissored matrix confirmed the rule at all sampled $k$, with a largest deviation of $2\times10^{-8}$ atomic units.

A weak pulse tests the coupling in time. Let $A=A_0e^{-t^2/2\sigma^2}\cos E't$ with $A_0=5\times10^{-4}$ and $\sigma=40$ atomic units. On resonance $|\tilde F|=E'A_0\sigma\sqrt{2\pi}/2$. In atomic units $E'=0.2490$ and $\xi=1.513$, so
$$|\tilde F|=0.00624,\qquad |\xi\tilde F|^2=8.92\times10^{-5}.$$
Propagation with the full $H'_{k+A}$ leaves $8.92\times10^{-5}$ in the lowest empty band. Leaving the projector at $k$ gives $5.01\times10^{-5}$. The ratio is 0.561, equal to $(5.076/6.776)^2$.

The spectra, with Gaussian lines of standard deviation 0.05 eV, show the same loss:

| Photon energy (eV) | $\varepsilon_2$, length | $\varepsilon_2$, old velocity | Ratio | $(1-\Delta/\omega)^2$ |
|---|---|---|---|---|
| 6.0 | 20.18 | 10.36 | 0.513 | 0.514 |
| 7.0 | 5.11 | 2.93 | 0.573 | 0.573 |
| 8.0 | 2.66 | 1.65 | 0.620 | 0.620 |

The rescaled velocity gives the length values to all digits shown. At the edge itself the factor is $(4.00/5.70)^2=0.49$, so half the absorption is lost.

At 0.8 eV, a telecom photon energy far below the gap, the length gauge gives $\varepsilon=4.06$, and so does the velocity gauge with $v'$ and $D'=1.354$. With old velocities the oscillator sum is 0.740. The missing 0.260 acts as a free-carrier density with plasma energy $\hbar\omega_f=4.89$ eV and contributes $-(4.885/0.8)^2=-37.3$. The total is $-34.7$: a transparent crystal appears as a metal. Deleting the divergent term by hand leaves $-34.7+37.3=2.6$, still well short of 4.06. Correcting the velocities but keeping $D=1$ fails in the other direction, with $\varepsilon=55$.

For contrast, the 5.70 eV gap can be produced by a deeper cosine potential at the same period. The coefficient is then 3.026 eV, and the position element at the same $k$ falls from 0.801 to 0.739 Å. Here the velocity operator is still $p$, and the changed orbitals carry the difference.

## How far the numbers carry over to a real oxide

The two gaps were chosen in the rough regime of HfO$_2$, for which semilocal functionals give about 4 eV and measurements lie between 5 and 6 eV. The model is not a calculation of HfO$_2$, which has three-dimensional bands and many more valence electrons per formula unit. Its $\varepsilon_2$ values should not be compared with a measured film. The ratio is more robust, since it depends on $\Delta$ and $\omega$ alone. It does not even need a crystal: the one-line derivation for a finite system covers a disordered film, provided the same constant shift applies to its states.

The shift itself is uncertain. Changing $\Delta$ by $-0.2$ or $+0.2$ eV at fixed uncorrected gap moves the edge factor from 0.49 to 0.53 or 0.46. Lowering the uncorrected gap by 0.1 eV, a rough allowance for heating to 300 K, lowers the edge factor by less than 0.01.

The largest omissions concern the interaction between electrons. With the model's reduced mass of 0.31 electron masses and its static dielectric constant of 4.0, an isotropic hydrogenic estimate gives an exciton binding energy of 0.26 eV. This is only a guide to size. It uses the mass along the period in all three directions, while the model freezes motion in two of them. Its exciton radius, about 7 Å, is hardly larger than the period. And the binding scales as $1/\varepsilon^2$, so the smaller constant of 2.6 given below for local fields would raise it to about 0.6 eV. In the same isotropic estimate the Sommerfeld factor, by which the attraction between electron and hole enhances the absorption above the gap, is about 3 at 7.0 eV. That formula assumes parabolic bands without an upper limit. At 1.3 eV above the edge of a band pair only 3 eV wide it should be read as an order of magnitude, because in bands of finite width the attraction also draws strength down toward the edge. It does not describe the model itself: for motion along one line the attraction weakens the absorption above the gap. In a three-dimensional material, however, the enhancement can be comparable to the factor $1/0.573=1.7$ lost through the old velocities, so agreement with a measured height would not show that the matrix elements were right. Nor does an exciton calculation remove the error. It superposes the dipoles $\xi_{cv}$ of many transitions, and if each is formed as $v_{cv}/E'$ from an old velocity, each enters too small by $E/E'$. For the lowest bright exciton, built from states near the edge, the absorption strength is then multiplied by a factor somewhat above the edge factor, because transitions above the edge also contribute; for higher excitons, whose envelope changes sign, the factor can lie further above it. The factor is no longer $(1-\Delta/\omega)^2$ at the exciton's own energy.

Local fields along the period lower the model's static dielectric constant from 4.0 to 2.6. They mix the responses at different wavelengths, so the simple ratio then applies to the imaginary part of the long-wavelength element of the independent-particle response that enters the local-field calculation, and not to its final result. The remaining values are in the numerical output.

## Numbers as computed

```
period 5.0 angstrom, cell volume 30.0 angstrom^3
uncorrected gap 4.00 eV, scissors shift 1.70 eV
corrected gap 5.70 eV = 217.5 nm
cosine potential Fourier coefficient 2.0580 eV
lowest empty band, E range 4.000 to 6.985 eV
largest error of rescaling rule 1.7e-08 atomic units
largest change inside band groups 8.5e-09 atomic units
At half the zone-edge wave number:
  E 5.0764 eV, E+shift 6.7764 eV
  position element 0.8009 angstrom
  hbar*velocity, old 4.0655 eV angstrom
  hbar*velocity, rescaled 5.4270 eV angstrom
  velocity ratio 1.3349, intensity ratio 0.5612
  pulse population, length-gauge formula 8.9249e-05
  pulse population, full scissors term 8.9227e-05
  pulse population, old velocity 5.0074e-05
  ratio old/length 0.5611
eps2 (dimensionless), line width 0.05 eV:
  6.0 eV: length 20.1841, rescaled 20.1841, old 10.3578
    ratio old/length 0.5132, formula 0.5136
  7.0 eV: length 5.1121, rescaled 5.1121, old 2.9299
    ratio old/length 0.5731, formula 0.5733
  8.0 eV: length 2.6610, rescaled 2.6610, old 1.6501
    ratio old/length 0.6201, formula 0.6202
factor at the corrected edge 0.4925
Oscillator sum per electron:
  before scissors 1.0000, rescaled 1.3544, old velocity 0.7404
  diamagnetic term of scissored Hamiltonian 1.3544
Dielectric constant at 0.8 eV:
  length 4.0642, matched velocity 4.0643
  old velocity, bare diamagnetic term -34.66
  new velocity, bare diamagnetic term 54.96
  false plasma energy, old velocity 4.885 eV
static constant before 5.144, after 4.013
Local potential giving the same corrected gap:
  Fourier coefficient 3.0260 eV, position element 0.7394 angstrom
Neglected effects:
  static constant with local fields 2.564
  reduced mass 0.307 electron masses
  hydrogenic exciton binding 0.260 eV
  Sommerfeld enhancement at 7.0 eV 2.99
  edge factor for shift -/+ 0.2 eV: 0.529, 0.460
  edge factor, gap lowered 0.1 eV by heat: 0.485
  thermal energy at 300 K 0.0259 eV
```
